# The thermal-noise floor on the area of a hafnia memory capacitor: verification in Python

```python
"""
Result under test: a ferroelectric capacitor with switched charge density q = 2 Pr
gives a switched charge above k times the equilibrium reset noise sqrt(kB T C) of a
sense node for areas above  A* = k sqrt(kB T C) / q,  as long as the film switches
completely. This requires at least that q A stay below C times the plate voltage.
C: node capacitance; c: film capacitance per area; T: temperature; k: required ratio.
With film loading, q A = k sqrt(kB T (C + c A)).
SI units inside; areas are printed in nm2. Material values are rough typical ones.
"""
import numpy as np
from scipy.constants import k as kB, e, epsilon_0, hbar
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc

T, C, ratio = 300.0, 1e-12, 10.0
q = 40 * 1e-6 / 1e-4                  # C/m2
thickness, eps_r, V_plate = 10e-9, 30.0, 3.0
c = eps_r * epsilon_0 / thickness     # F/m2
nm2 = 1e-18


def noise_formula(cap, temp=T):
    return np.sqrt(kB * temp * cap)


def noise_from_electron_sum(cap, temp=T):
    """Boltzmann average over whole numbers of excess electrons."""
    n = np.arange(-20000, 20001, dtype=float)
    weight = np.exp(-(n * e)**2 / (2 * cap * kB * temp))
    return e * np.sqrt(np.sum(n**2 * weight) / np.sum(weight))


def noise_from_spectrum(cap, resistance):
    """Johnson voltage noise through the RC filter, integrated over log f."""
    def integrand(log_f):
        f = np.exp(log_f)
        return 4 * resistance * f / (1 + (2*np.pi*f*resistance*cap)**2)
    value = quad(integrand, np.log(1e-2), np.log(1e16), limit=500,
                 epsabs=0, epsrel=1e-9)[0]
    return cap * np.sqrt(kB * T * value)


def area_simple(cap, temp=T, density=q):
    return ratio * noise_formula(cap, temp) / density


def area_loaded(cap, film_c):
    b = ratio**2 * kB * T
    return (b*film_c + np.sqrt((b*film_c)**2 + 4*q**2*b*cap)) / (2*q**2)


def area_by_search(cap, film_c, temp=T, density=q):
    def excess(a):
        noise = noise_from_electron_sum(cap + film_c*a*nm2, temp)
        return density*a*nm2 / noise - ratio
    return brentq(excess, 1.0, 1e5, xtol=1e-9, rtol=1e-13) * nm2


# Thermal charge noise
sigma = noise_formula(C)
assert abs(noise_from_electron_sum(C)/sigma - 1) < 1e-9
for resistance in (1e3, 1e6):
    assert abs(noise_from_spectrum(C, resistance)/sigma - 1) < 1e-5

# Area: formula against search; the second case has strong film loading
A = area_simple(C)
A_loaded = area_loaded(C, c)
for film_c in (c, 1e4*c):
    assert abs(area_by_search(C, film_c)/area_loaded(C, film_c) - 1) < 1e-8
C_film = c * A
loading = A_loaded/A - 1
assert abs(loading/(C_film/(2*C)) - 1) < 1e-3
T_hot, C_small = 358.15, 1e-13
A_hot = area_simple(C, temp=T_hot)
A_half_q = area_simple(C, density=q/2)
A_small = area_simple(C_small)
assert abs(area_by_search(C, c, temp=T_hot)/A_hot - 1) < 1e-3
assert abs(area_by_search(C, c, density=q/2)/A_half_q - 1) < 1e-3
assert abs(area_by_search(C_small, c)/A_small - 1) < 1e-3

# Read pulse: switching rate exp(-E_act/E)/t0, time in ns, field in MV/cm
t0, E_act, t_ramp, t_end = 1.0, 9.0, 10.0, 1000.0


def read_pulse(cap, s_start):
    """Integrate node current; return final node voltage and switched fraction."""
    state = [0.0, s_start]            # node voltage, switched fraction
    for start, stop, slope in ((0.0, t_ramp, V_plate/t_ramp),
                               (t_ramp, t_end, 0.0)):
        def rhs(t, y):
            plate = V_plate * min(t/t_ramp, 1.0)
            field = (plate - y[0]) / thickness / 1e8
            rate = np.exp(-E_act/field)/t0 if field > 0.02 else 0.0
            ds = (1 - y[1]) * rate
            return [(C_film*slope + q*A*ds) / (cap + C_film), ds]
        sol = solve_ivp(rhs, (start, stop), state, rtol=1e-9, atol=1e-12,
                        max_step=2.0)
        assert sol.success
        state = sol.y[:, -1]
    return state


V_one, s_one = read_pulse(C, 0.0)
V_zero, _ = read_pulse(C, 1.0)
V_signal = q*A/(C + C_film)
assert abs((V_one - V_zero)/V_signal - 1) < 1e-5
assert abs(V_zero/(C_film*V_plate/(C + C_film)) - 1) < 1e-5
C_tiny = 1e-16
_, s_tiny = read_pulse(C_tiny, 0.0)
s_bound = C_tiny*V_plate/(q*A)
assert 0 < s_tiny < s_bound < 1 and s_one > 0.999999

# Threshold errors
p_thermal = 0.5*erfc(ratio/2/np.sqrt(2))
tail = quad(lambda x: np.exp(-x*x/2)/np.sqrt(2*np.pi), ratio/2, 40,
            epsabs=0, epsrel=1e-9)[0]
assert abs(tail/p_thermal - 1) < 1e-6

# Random grain axes; signal in units of its mean, thermal noise is 1/ratio
rng = np.random.default_rng(7)
grain_width = 10e-9
N = int(round(A/grain_width**2))
samples = []
for _ in range(8):
    axes = rng.normal(size=(50000, N, 3))
    projection = np.abs(axes[:, :, 2]) / np.sqrt(np.sum(axes**2, axis=2))
    samples.append(projection.mean(axis=1) / 0.5)
grain_signal = np.concatenate(samples)
spread = 1/np.sqrt(3*N)
assert abs(grain_signal.mean() - 1) < 2e-3
assert abs(grain_signal.std()/spread - 1) < 0.01
thermal = rng.normal(size=grain_signal.size) / ratio
miss_sampled = np.mean(grain_signal + thermal < 0.5)
miss_gauss = 0.5*erfc(0.5/np.sqrt(2*(spread**2 + 1/ratio**2)))
# Gaussian tail is approximate for few grains; sampling adds a few per cent
assert abs(miss_sampled/miss_gauss - 1) < 0.25

# Equal independent noise on a reference node
other = rng.normal(size=thermal.size) / ratio
assert abs(np.std(thermal - other)*ratio/np.sqrt(2) - 1) < 0.01
A_reference = np.sqrt(2)*A

# Rough sizes of omitted effects
offset = 10e-3                        # V, amplifier offset
A_offset = 2*offset*C/(q - 2*offset*c)
assert abs(q*A_offset/(C + c*A_offset)/2/offset - 1) < 1e-12
J_leak = 1e-3 * 1e4                   # A/m2, pessimistic rough value
leak_fraction = J_leak*t_end*1e-9/q
E_read, E_break = V_plate/thickness/1e8, 4.5
R_reset = 1e3
quantum = hbar/(R_reset*C*kB*T)

print(f"Temperature: {T:.0f} K; node: {C*1e12:.1f} pF; ratio: {ratio:.0f}")
print(f"Switched charge density 2Pr: {q*100:.0f} uC/cm2")
print(f"Film thickness: {thickness*1e9:.0f} nm; permittivity: {eps_r:.0f}")
print(f"Plate step: {V_plate:.1f} V; read field: {E_read:.1f} MV/cm")
print(f"Thermal energy kT: {kB*T:.4e} J = {kB*T/e*1e3:.2f} meV")
print(f"Rms charge noise: {sigma*1e15:.5f} fC = {sigma/e:.1f} electrons")
print(f"Rms voltage noise: {sigma/C*1e6:.2f} uV")
print(f"Required charge: {ratio*sigma*1e15:.4f} fC = "
      f"{ratio*sigma/e:.0f} electrons")
print(f"Area bound: {A/nm2:.1f} nm2 = {A*1e12:.6f} um2")
print(f"Side of square: {np.sqrt(A)*1e9:.2f} nm")
print(f"Area if 40 uC/cm2 meant Pr: {area_simple(C, density=2*q)/nm2:.1f} nm2")
print(f"Film capacitance: {C_film*1e15:.4f} fF")
print(f"Relative area correction by film loading: {loading:.2e}")
print(f"Node signal difference: {V_signal*1e3:.4f} mV")
print(f"Common dielectric voltage: {V_zero*1e3:.4f} mV")
print(f"Switching model: t0 {t0:.0f} ns, activation field {E_act:.0f} MV/cm")
print(f"Plate ramp: {t_ramp:.0f} ns; pulse end: {t_end:.0f} ns")
print(f"Switched fraction on 1 pF: {s_one:.6f}")
print(f"Tiny node: {C_tiny*1e15:.1f} fF; switched fraction: {s_tiny:.3f}")
print(f"Upper bound C Vp/(q A) on tiny node: {s_bound:.3f}")
print(f"Thermal error probability at halfway threshold: {p_thermal:.2e}")
print(f"Area with equally noisy reference: {A_reference/nm2:.0f} nm2")
print(f"Area at {T_hot:.2f} K: {A_hot/nm2:.0f} nm2")
print(f"Area if 2Pr falls to {q*50:.0f} uC/cm2: {A_half_q/nm2:.0f} nm2")
print(f"Area for {C_small*1e15:.0f} fF node: {A_small/nm2:.0f} nm2")
print(f"Signal at that bound: {q*A_small/(C_small+c*A_small)*1e3:.3f} mV")
print(f"Grain width: {grain_width*1e9:.0f} nm; number of grains: {N}")
print(f"Relative grain spread, formula: {spread:.4f}")
print(f"Relative grain spread, sampled: {grain_signal.std():.4f}")
print(f"Grain spread / thermal noise: {spread*ratio:.2f}")
print(f"Miss probability with grains, sampled: {miss_sampled:.2e}")
print(f"Miss probability with grains, Gaussian: {miss_gauss:.2e}")
print(f"Amplifier offset (rough): {offset*1e3:.0f} mV")
print(f"Area for half signal = offset: {A_offset*1e12:.4f} um2")
print(f"That area / thermal bound: {A_offset/A:.1f}")
print(f"Side of that square: {np.sqrt(A_offset)*1e9:.0f} nm")
print(f"Leakage current density (rough): {J_leak/1e4:.0e} A/cm2")
print(f"Leaked / switched charge in one pulse: {leak_fraction:.1e}")
print(f"Breakdown field (rough): {E_break:.1f} MV/cm")
print(f"Read field / breakdown field: {E_read/E_break:.2f}")
print(f"Reset resistance: {R_reset/1e3:.0f} kohm")
print(f"Quantum parameter hbar/(R C kT): {quantum:.1e}")
print("tests ok")
```

Running it gives:

```
Temperature: 300 K; node: 1.0 pF; ratio: 10
Switched charge density 2Pr: 40 uC/cm2
Film thickness: 10 nm; permittivity: 30
Plate step: 3.0 V; read field: 3.0 MV/cm
Thermal energy kT: 4.1419e-21 J = 25.85 meV
Rms charge noise: 0.06436 fC = 401.7 electrons
Rms voltage noise: 64.36 uV
Required charge: 0.6436 fC = 4017 electrons
Area bound: 1608.9 nm2 = 0.001609 um2
Side of square: 40.11 nm
Area if 40 uC/cm2 meant Pr: 804.5 nm2
Film capacitance: 0.0427 fF
Relative area correction by film loading: 2.14e-05
Node signal difference: 0.6436 mV
Common dielectric voltage: 0.1282 mV
Switching model: t0 1 ns, activation field 9 MV/cm
Plate ramp: 10 ns; pulse end: 1000 ns
Switched fraction on 1 pF: 1.000000
Tiny node: 0.1 fF; switched fraction: 0.274
Upper bound C Vp/(q A) on tiny node: 0.466
Thermal error probability at halfway threshold: 2.87e-07
Area with equally noisy reference: 2275 nm2
Area at 358.15 K: 1758 nm2
Area if 2Pr falls to 20 uC/cm2: 3218 nm2
Area for 100 fF node: 509 nm2
Signal at that bound: 2.035 mV
Grain width: 10 nm; number of grains: 16
Relative grain spread, formula: 0.1443
Relative grain spread, sampled: 0.1443
Grain spread / thermal noise: 1.44
Miss probability with grains, sampled: 2.06e-03
Miss probability with grains, Gaussian: 2.20e-03
Amplifier offset (rough): 10 mV
Area for half signal = offset: 0.0501 um2
That area / thermal bound: 31.1
Side of that square: 224 nm
Leakage current density (rough): 1e-03 A/cm2
Leaked / switched charge in one pulse: 2.5e-05
Breakdown field (rough): 4.5 MV/cm
Read field / breakdown field: 0.67
Reset resistance: 1 kohm
Quantum parameter hbar/(R C kT): 2.5e-05
tests ok
```
